Dear colleague,

Saturating the nuclear spins changes $R_{xx}$ in an activated quantum Hall state because it changes the electron spin splitting. At odd integer filling, nuclei whose thermal field opposes the applied field $B$ narrow the gap, so saturation widens it and lowers $R_{xx}$. At filling 2/3 the same change has opposite signs on the two sides of the spin transition, and it moves the transition itself. Below are the scales, the limits and the crossovers.

\section*{Premises and signs}

Take $z$ along $\mathbf B$, normal to the layer. For an electron in contact with nuclei of mean polarisation $m=\langle I_z\rangle$,
\begin{equation}
H_e=g\mu_B B S_z+A m S_z=g\mu_B(B+B_N)S_z,\qquad B_N=\frac{A m}{g\mu_B}.
\end{equation}
I use a model GaAs-type well with one nuclear species. Its parameters are assumed: nuclear spin $I=$ 1.5, $g<0$ with $|g|=$ 0.4, $A=$ 0.08 meV, and a nuclear g-factor $g_N=$ 1 in $H_n=-g_N\mu_N B I_z$. Thermal nuclei then have $m>0$, and since $A>0$ and $g<0$, $B_N$ is negative. I keep $B+B_N>0$.

The transport premise is
\begin{equation}
R_{xx}=R_0\,e^{-\Delta/2k_BT},\qquad \Delta=s|g|\mu_B(B+B_N)+\Delta_X(B).
\end{equation}
At odd integer filling $s=+1$ and $\Delta_X$ is the exchange part. I take $R_0$, $\Delta_X$ and the electron temperature $T$ as unchanged by saturation. For a change $\delta B_N$ (final minus initial),
\begin{equation}
\ln\frac{R_{\rm final}}{R_{\rm initial}}=-\frac{s|g|\mu_B\,\delta B_N}{2k_BT},
\qquad
\frac{\delta R}{R}\simeq-\frac{s|g|\mu_B\,\delta B_N}{2k_BT},
\end{equation}
the second form being first order in $\delta B_N$. Complete saturation takes $B_N$ to zero, so $\delta B_N=|B_N|>0$, and for $s=+1$ the resistance falls.

\section*{Dimensional analysis}

Insert $|g|\mu_B|B_N|=Am$. The g-factor cancels:
\begin{equation}
\frac{R_{\rm sat}}{R_{\rm th}}=e^{-su},\qquad u=\frac{A\,m(\eta)}{2k_BT},\qquad \eta=\frac{g_N\mu_N B}{k_BT}.
\end{equation}
For given $I$ and $s$, the relative signal therefore depends on two ratios, $A/k_BT$ and $\eta$. The exchange energy drops out as well; it sets the resistance on which the signal sits. The Boltzmann average over $M=-I,\dots,I$ with weights $e^{\eta M}$ is
\begin{equation}
m(\eta)=\left(I+\tfrac12\right)\coth\left[\left(I+\tfrac12\right)\eta\right]-\tfrac12\coth\frac{\eta}{2}.
\end{equation}

\section*{Weak and strong nuclear polarisation}

With $\coth y=1/y+y/3-y^3/45+\dots$ the poles cancel, and for small $\eta$
\begin{equation}
m=\frac{I(I+1)}{3}\,\eta\left[1-\frac{2I^2+2I+1}{30}\,\eta^2+\dots\right].
\end{equation}
For large $\eta$, $\coth y=1+2e^{-2y}+\dots$ gives
\begin{equation}
m=I-e^{-\eta}+O(e^{-2\eta}).
\end{equation}
The two leading forms meet at $\eta=3/(I+1)$, that is, at
\begin{equation}
T_\eta=\frac{(I+1)g_N\mu_N B}{3k_B}.
\end{equation}

\section*{Weak and strong signal}

In the linear polarisation regime $u$ reduces to
\begin{equation}
\theta=\left(\frac{T_*}{T}\right)^2,\qquad k_BT_*=\sqrt{\frac{A\,I(I+1)\,g_N\mu_N B}{6}}.
\end{equation}
One factor $1/T$ comes from Curie's law and one from activation. Expanding $e^{-su}-1$ at high temperature, with $s^2=1$,
\begin{equation}
\frac{\delta R}{R}=-s\theta+\frac{\theta^2}{2}+s\theta\,\frac{2I^2+2I+1}{30}\,\eta^2+O(T^{-6}).
\end{equation}
Both corrections scale as $T^{-4}$. The first comes from the exponential, the second from the bending of the polarisation curve.

The signal becomes nonlinear near $T_*$, where $\theta=1$. The ratio of the two crossover temperatures is
\begin{equation}
\left(\frac{T_*}{T_\eta}\right)^2=\frac{3AI}{2(I+1)g_N\mu_N B}.
\end{equation}
When this is much larger than one, three regimes appear on cooling:
\begin{itemize}
\item $T\gg T_*$: $\delta R/R\simeq-s(T_*/T)^2$, proportional to $B/T^2$.
\item $T_\eta\ll T\ll T_*$: the polarisation is still linear, but the signal is not: $\ln(R_{\rm sat}/R_{\rm th})\simeq-s(T_*/T)^2$.
\item $T\ll T_\eta$: $u\simeq(A/2k_BT)(I-e^{-\eta})$, and the field dependence is exponentially weak.
\end{itemize}
For $s=+1$ the relative change tends to $-1$; for $s=-1$ it grows without bound.

In the model at $B=$ 8 T, $T_*=$ 41.2 mK and $T_\eta=$ 2.44 mK. At fixed temperature the corresponding field, from $\theta=1$, is
\begin{equation}
B_*=\frac{6(k_BT)^2}{A\,I(I+1)\,g_N\mu_N}.
\end{equation}
At 0.05 K it is 11.8 T. Since $u<AI/2k_BT$, no field makes $u$ reach one when $k_BT\ge AI/2$.

\section*{Filling 2/3: two signs}

Let $B$ and the density change together, so that the filling stays at 2/3. In the composite-fermion picture, take independent levels at $nE_C\pm E_Z/2$, two of them filled, with $E_Z=|g|\mu_B(B+B_N)$. For an ideally thin layer without Landau-level mixing, the magnetic length is the one length in the interaction problem, so Coulomb's law gives $E_C=C\sqrt B$.

For $E_Z<E_C$ both spin branches of $n=0$ are filled, and the lowest excitation costs $E_C-E_Z$. For $E_C<E_Z<2E_C$ the two filled levels have the same spin, and the lowest excitation costs $E_Z-E_C$. Define $B_0=(C/|g|\mu_B)^2$, the transition field without nuclear polarisation. Then
\begin{equation}
\Delta=|g|\mu_B\left|B+B_N-\sqrt{B_0B}\right|.
\end{equation}
Thus $s=-1$ on the unpolarised side and $s=+1$ on the polarised side. Saturation raises $R_{xx}$ on the first and lowers it on the second, provided that the initial and final states lie on the same side.

\section*{Shift of the transition}

Consider first a prescribed $B_N$, and let $b=B_N/B_0$. The condition $B+B_N=\sqrt{B_0B}$ is quadratic in $\sqrt{B/B_0}$. Its root that joins $B_0$ at $b=0$ gives
\begin{equation}
\frac{B_c}{B_0}=\frac{1-2b+\sqrt{1-4b}}{2}=1-2b-b^2+\dots
\end{equation}
A small nuclear field moves the transition by $-2B_N$, because $E_C$ grows with $B$ at half the rate of $E_Z$ there. For a strong opposing field, $\beta=-b\gg1$,
\begin{equation}
\frac{B_c}{B_0}=\beta+\sqrt\beta+\frac12+\dots
\end{equation}
The square root changes character at $\beta=1/4$, or $|B_N|=B_0/4$. For $b>0$ this root ends at $b=1/4$.

For thermal nuclei in the linear regime $B_N=-\zeta B$, with
\begin{equation}
\zeta=\frac{A\,I(I+1)\,g_N\mu_N}{3|g|\mu_B k_BT},\qquad
B_c=\frac{B_0}{(1-\zeta)^2}=B_0(1+2\zeta+3\zeta^2+\dots).
\end{equation}
The leading shift scales as $B_0/T$. If $g$ varies at fixed $C$, then $B_0\propto g^{-2}$ and $\zeta\propto|g|^{-1}$, so the shift scales as $|g|^{-3}$, although the relative signal on one branch is independent of $g$.

On cooling, the linear law would diverge at $\zeta=1$. That temperature is $B_s/B_0$ times $T_\eta(B_0)$, where $B_s=AI/|g|\mu_B$ is the nuclear field at full polarisation. In the model $B_s=$ 5.18 T is below the assumed $B_0=$ 8 T, so saturation of the polarisation intervenes first. As $T\to0$ the transition tends to the prescribed-field result with $\beta=B_s/B_0$, which is 16.8 T.

\section*{Inside the shifted interval}

Between $B_0$ and $B_c$ saturation carries the electrons across the transition, and the single-branch formula no longer applies. Subtracting the two gaps gives, for linear polarisation,
\begin{equation}
\ln\frac{R_{\rm sat}}{R_{\rm th}}=\frac{|g|\mu_B}{2k_BT}\left[2\sqrt{B_0B}-(2-\zeta)B\right].
\end{equation}
This equals $+\theta$ at $B_0$ and $-\theta$ at $B_c$, each $\theta$ taken at its own field. The bracket decreases with $B$ for $\zeta<1$, so the signal changes sign once, at
\begin{equation}
B_z=\frac{B_0}{(1-\zeta/2)^2}=B_0\left(1+\zeta+\tfrac34\zeta^2+\dots\right).
\end{equation}

Within the same exponential law and for constant $R_0$, the resistance peaks at the transition. Near $B_0$ the gap is $|g|\mu_B|B-B_0|/2$, so the peak falls by a factor $e$ over
\begin{equation}
w=\frac{4k_BT}{|g|\mu_B},\qquad \frac{2|B_N|}{w}=\frac{|g|\mu_B|B_N|}{2k_BT}=u.
\end{equation}
The peak shift and the relative signal therefore share one crossover: the leading shift reaches $w$ when $u=1$.

\section*{Numbers for the model}

At 0.05 K and 8 T, thermal nuclei give $|B_N|=$ 0.253 T. With them the transition lies at 8.53 T, the sign change at 8.26 T, and $w=$ 0.744 T. The table gives the thermal gap and the effect of complete saturation on either side; the last column is the leading term alone.

\begin{center}
\begin{tabular}{rrrrrr}
$B$ (T) & $T$ (K) & $s$ & $\Delta_{\rm th}$ ($\mu$eV) & $\delta R/R$ & $-s\theta$ \\ \hline
5 & 0.05 & $-1$ & 34.3 & $0.529$ & $0.425$ \\
5 & 0.1 & $-1$ & 32.5 & $0.112$ & $0.106$ \\
12 & 0.05 & $+1$ & 42.2 & $-0.638$ & $-1.02$ \\
12 & 0.1 & $+1$ & 46.6 & $-0.225$ & $-0.255$
\end{tabular}
\end{center}

Every gap in the table exceeds $2k_BT$. The leading term understates the rise on the unpolarised side and overstates the fall on the polarised side, as the positive $\theta^2/2$ requires.

\section*{A local maximum of the absolute signal}

The relative signal grows on cooling while the resistance after saturation freezes out. Let $D$ be the gap after saturation, which is independent of temperature at fixed $B$. On one branch
\begin{equation}
R_{\rm sat}-R_{\rm th}=R_0e^{-D/2k_BT}\left(1-e^{su}\right).
\end{equation}
For small $u\simeq\theta$, the logarithm of its magnitude is $-D/2k_BT+\ln\theta+s\theta/2$ up to a constant and higher orders. Setting the temperature derivative to zero gives $D/2k_BT=2+s\theta$, hence a local maximum at
\begin{equation}
k_BT_m=\frac D4\left(1-\frac{s\theta_m}{2}+\dots\right),
\end{equation}
with $\theta_m$ evaluated at $k_BT=D/4$. At 12 T the leading value is 148 mK, with $\theta_m=$ 0.116; the correction brings it to 139 mK. Cooling just below $T_m$ increases the fractional change but reduces the change in ohms.